**Product-operator rules from commutators, tested with matrix exponentials**

If $[A,B]=iC$ and $[C,A]=iB$, then $e^{-i\theta A}Be^{i\theta A}=B\cos\theta+C\sin\theta$; here $A$ is the generator, $\theta$ the angle, and $I$ and $S$ are two spins with coupling $J$ in hertz. The program asserts this lemma for spin-3/2 matrices and shows that the noncommuting pairs among the 15 two-spin product operators close into 20 cyclic triples. It compares 105 shift, pulse and coupling rules with matrix exponentials; the largest error is about $10^{-16}$. It also asserts the closed formulas for a two-pulse sequence, including the coherence orders and the signal transferred from $I$ to $S$, whose magnitude is 0.732. Diagonalization confirms the energy levels with full scalar coupling. The error of the weak-coupling rules falls about tenfold when the shift difference grows tenfold, and the ideal-pulse error halves when the pulse field doubles. For a partner of spin 1 the tested pulse rule survives, while the coupling rule fails: the in-phase part is 0.127 instead of 0.588.

## Check in Python

```python
# Result under test: if [A,B] = iC and [C,A] = iB, then
#   exp(-i a A) B exp(i a A) = B cos(a) + C sin(a),
# and this gives all shift, pulse and weak-coupling rules of two spins 1/2.
# I, S: spin operators (hbar = 1); J: coupling in Hz; offsets in Hz;
# basis: Ia, Sa, 2IaSb (15 operators, each with trace of its square = 1).
# Reference side: matrix exponentials and diagonalization.
import numpy as np
from scipy.linalg import expm


def spin_matrices(spin):
    m = np.arange(spin, -spin - 1, -1)
    raising = np.diag(np.sqrt(spin * (spin + 1) - m[1:] * (m[1:] + 1)), 1)
    lowering = raising.T
    return {'x': (raising + lowering) / 2 + 0j,
            'y': (raising - lowering) / 2j,
            'z': np.diag(m) + 0j}


def comm(a, b):
    return a @ b - b @ a


def evolve(rho, generator, angle=1.0):
    u = expm(-1j * angle * generator)
    return u @ rho @ u.conj().T


def norm(a):
    return np.linalg.norm(a)


half = spin_matrices(0.5)
one2 = np.eye(2)
P = {}
for a in 'xyz':
    P['I' + a] = np.kron(half[a], one2)
    P['S' + a] = np.kron(one2, half[a])
    for b in 'xyz':
        P['2I' + a + 'S' + b] = 2 * np.kron(half[a], half[b])
names = sorted(P)


def coefficients(rho):
    return {n: np.trace(P[n] @ rho).real for n in names}


def build(coefs):
    return sum(value * P[n] for n, value in coefs.items())


# Orthonormal basis
gram = np.array([[np.trace(P[a] @ P[b]) for b in names] for a in names])
assert np.allclose(gram, np.eye(15), atol=1e-12)

# Lemma on a larger spin, where no Pauli algebra helps
big = spin_matrices(1.5)
for a, b, c in ('xyz', 'yzx', 'zxy'):
    assert norm(comm(big[a], big[b]) - 1j * big[c]) < 1e-12
    predicted = np.cos(0.83) * big[b] + np.sin(0.83) * big[c]
    assert norm(evolve(big[b], big[a], 0.83) - predicted) < 1e-11

# Every noncommuting pair of basis operators closes a cyclic triple
triples = set()
for a in names:
    for b in names:
        C = -1j * comm(P[a], P[b])
        if norm(C) < 1e-12:
            continue
        overlap = coefficients(C)
        third = max(names, key=lambda n: abs(overlap[n]))
        assert norm(C - np.sign(overlap[third]) * P[third]) < 1e-12
        assert norm(comm(P[b], C) - 1j * P[a]) < 1e-12
        assert norm(comm(C, P[a]) - 1j * P[b]) < 1e-12
        triples.add(frozenset((a, b, third)))
assert len(triples) == 20

# Rule table: (B, C) means B -> B cos + C sin, C -> C cos - B sin
turns = {'2IzSz': [('Ix', '2IySz'), ('2IxSz', 'Iy'),
                   ('Sx', '2IzSy'), ('2IzSx', 'Sy')]}
for a, b, c in ('xyz', 'yzx', 'zxy'):
    turns['I' + a] = [('I' + b, 'I' + c)] + [
        ('2I' + b + 'S' + k, '2I' + c + 'S' + k) for k in 'xyz']
    turns['S' + a] = [('S' + b, 'S' + c)] + [
        ('2I' + k + 'S' + b, '2I' + k + 'S' + c) for k in 'xyz']
rules_checked = 0
largest_rule_error = 0.0
for generator, pairs in turns.items():
    for n in names:
        angle = 0.71
        predicted = P[n]
        for b, c in pairs:
            if n == b:
                predicted = np.cos(angle) * P[b] + np.sin(angle) * P[c]
            elif n == c:
                predicted = np.cos(angle) * P[c] - np.sin(angle) * P[b]
        error = norm(evolve(P[n], P[generator], angle) - predicted)
        largest_rule_error = max(largest_rule_error, error)
        rules_checked += 1
assert largest_rule_error < 1e-12

# Pulse of arbitrary phase
flip, phase = 1.1, 0.7
axis = np.cos(phase) * P['Ix'] + np.sin(phase) * P['Iy']
predicted = build({'Iz': np.cos(flip), 'Ix': np.sin(flip) * np.sin(phase),
                   'Iy': -np.sin(flip) * np.cos(phase)})
assert norm(evolve(P['Iz'], axis, flip) - predicted) < 1e-12

# Model parameters
nu_I, nu_S, J = 60.0, -140.0, 10.0
t1, t2 = 0.030, 0.040


def weak_hamiltonian(offset_S):
    return 2 * np.pi * (nu_I * P['Iz'] + offset_S * P['Sz']
                        + J / 2 * P['2IzSz'])


def full_hamiltonian(offset_S):
    return weak_hamiltonian(offset_S) + np.pi * J * (P['2IxSx'] + P['2IySy'])


H = weak_hamiltonian(nu_S)
both_x = P['Ix'] + P['Sx']
start = evolve(P['Iz'], both_x, np.pi / 2)
assert norm(start + P['Iy']) < 1e-12
before = evolve(start, H, t1)
after = evolve(before, both_x, np.pi / 2)
final = evolve(after, H, t2)

theta, phi = np.pi * J * t1, 2 * np.pi * nu_I * t1
c, s = np.cos(theta), np.sin(theta)
before_rule = {'Ix': c * np.sin(phi), 'Iy': -c * np.cos(phi),
               '2IxSz': s * np.cos(phi), '2IySz': s * np.sin(phi)}
after_rule = {'Ix': c * np.sin(phi), 'Iz': -c * np.cos(phi),
              '2IxSy': -s * np.cos(phi), '2IzSy': -s * np.sin(phi)}
assert norm(before - build(before_rule)) < 1e-11
assert norm(after - build(after_rule)) < 1e-11

theta2, phi2 = np.pi * J * t2, 2 * np.pi * nu_S * t2
signal_rule = s * np.sin(phi) * np.sin(theta2) * np.exp(1j * phi2)
signal = np.trace(final @ (P['Sx'] + 1j * P['Sy']))
assert abs(signal - signal_rule) < 1e-11

# Coherence orders from differences of total magnetic quantum number
m_total = np.diag(P['Iz'] + P['Sz']).real
order = np.rint(np.abs(m_total[:, None] - m_total[None, :])).astype(int)


def order_weights(rho):
    return [np.sum(np.abs(rho[order == p]) ** 2) for p in (0, 1, 2)]


assert np.allclose(order_weights(P['2IxSy']), [0.5, 0, 0.5])
weights = order_weights(after)
multi = 0.5 * (s * np.cos(phi)) ** 2
assert np.allclose(weights, [(c * np.cos(phi)) ** 2 + multi,
                             np.sin(phi) ** 2, multi], atol=1e-11)

# Full coupling: levels and error of the weak-coupling rules
delta = nu_I - nu_S
levels = np.linalg.eigvalsh(full_hamiltonian(nu_S)) / (2 * np.pi)
root = np.sqrt(delta ** 2 + J ** 2)
total = nu_I + nu_S
levels_rule = sorted([total / 2 + J / 4, -total / 2 + J / 4,
                      -J / 4 + root / 2, -J / 4 - root / 2])
assert np.allclose(levels, levels_rule, atol=1e-9)
level_shift = levels[-1] - (delta / 2 - J / 4)
shift_estimate = J ** 2 / (4 * delta)
# the next term of the series is smaller by (J/(2 delta))^2 = 6e-4
assert abs(level_shift / shift_estimate - 1) < 1e-3


def weak_error(offset_S):
    worst = 0.0
    for t in np.linspace(0, t1, 601):
        exact = evolve(start, full_hamiltonian(offset_S), t)
        approximate = evolve(start, weak_hamiltonian(offset_S), t)
        worst = max(worst, norm(exact - approximate))
    return worst


error_near = weak_error(nu_S)
far_S = nu_I - 10 * delta
error_far = weak_error(far_S)
# leading error is inverse in the shift difference; higher orders remain
assert 8 < error_near / error_far < 12


# Finite pulse: shift and coupling act while the field is on
def pulse_error(field_hz):
    duration = 1 / (4 * field_hz)
    real_pulse = 2 * np.pi * field_hz * both_x + H
    return norm(evolve(before, real_pulse, duration) - after)


field = 25000.0
error_pulse, error_pulse2 = pulse_error(field), pulse_error(2 * field)
assert 1.9 < error_pulse / error_pulse2 < 2.1

# Partner spin S = 1: pulse rule survives, coupling rule fails
one = spin_matrices(1)
Ix1 = np.kron(half['x'], np.eye(3))
IySz1 = 2 * np.kron(half['y'], one['z'])
IzSz1 = 2 * np.kron(half['z'], one['z'])
assert norm(comm(IySz1, IzSz1) - 1j * Ix1) > 0.1
assert norm(evolve(IySz1, Ix1, theta) - c * IySz1 - s * IzSz1) < 1e-11
assert abs(np.trace(IySz1 @ IzSz1)) < 1e-12
assert abs(norm(IySz1) - norm(IzSz1)) < 1e-12
inphase1 = (np.trace(Ix1 @ evolve(Ix1, IzSz1, theta))
            / np.trace(Ix1 @ Ix1)).real
assert abs(inphase1 - (1 + 2 * np.cos(2 * theta)) / 3) < 1e-11
assert abs(inphase1 - c) > 0.1

print(f'cyclic triples among 15 operators: {len(triples)}')
print(f'generator-operator rules checked: {rules_checked}')
print(f'largest rule error (norm): {largest_rule_error:.1e}')
print(f'offset of I: {nu_I:.0f} Hz')
print(f'offset of S: {nu_S:.0f} Hz')
print(f'coupling J: {J:.0f} Hz')
print(f't1: {1e3 * t1:.0f} ms')
print(f't2: {1e3 * t2:.0f} ms')
print(f'coupling angle pi J t1: {np.degrees(theta):.1f} deg')
print(f'shift angle of I in t1: {np.degrees(phi):.1f} deg')
print(f'coupling angle pi J t2: {np.degrees(theta2):.1f} deg')
print(f'shift angle of S in t2: {np.degrees(phi2):.1f} deg')
print(f'cos, sin of pi J t1: {c:.4f}, {s:.4f}')
print(f'cos, sin of I shift angle: {np.cos(phi):.4f}, {np.sin(phi):.4f}')
for title, state, chosen in (('before', before, before_rule),
                             ('after', after, after_rule)):
    values = coefficients(state)
    for n in chosen:
        print(f'{title} pulse 2, coefficient of {n}: {values[n]:.4f}')
for p, w in enumerate(weights):
    print(f'weight of coherence order |p|={p}: {w:.4f}')
print(f'S signal after t2, x part: {signal.real:.4f}')
print(f'S signal after t2, y part: {signal.imag:.4f}')
print(f'S signal after t2, magnitude: {abs(signal):.4f}')
print(f'shift difference: {delta:.0f} Hz')
print(f'ratio J / shift difference: {J / delta:.3f}')
print(f'level shift, diagonalization: {level_shift:.5f} Hz')
print(f'level shift, J^2/(4 difference): {shift_estimate:.5f} Hz')
print(f'phase from estimate in t1: {2*np.pi*shift_estimate*t1:.4f} rad')
print(f'largest weak-coupling error up to t1 (norm): {error_near:.4f}')
print(f'same, difference {nu_I - far_S:.0f} Hz: {error_far:.5f}')
print(f'pulse field: {field / 1e3:.0f} kHz')
print(f'90 degree pulse length: {1e6 / (4 * field):.0f} microseconds')
print(f'ideal-pulse error (norm): {error_pulse:.5f}')
print(f'same, doubled field: {error_pulse2:.5f}')
print(f'in-phase part at pi J t1, S=1/2: {c:.4f}')
print(f'in-phase part at pi J t1, S=1: {inphase1:.4f}')
print('all tests passed')
```

It prints:

```
cyclic triples among 15 operators: 20
generator-operator rules checked: 105
largest rule error (norm): 1.1e-16
offset of I: 60 Hz
offset of S: -140 Hz
coupling J: 10 Hz
t1: 30 ms
t2: 40 ms
coupling angle pi J t1: 54.0 deg
shift angle of I in t1: 648.0 deg
coupling angle pi J t2: 72.0 deg
shift angle of S in t2: -2016.0 deg
cos, sin of pi J t1: 0.5878, 0.8090
cos, sin of I shift angle: 0.3090, -0.9511
before pulse 2, coefficient of Ix: -0.5590
before pulse 2, coefficient of Iy: -0.1816
before pulse 2, coefficient of 2IxSz: 0.2500
before pulse 2, coefficient of 2IySz: -0.7694
after pulse 2, coefficient of Ix: -0.5590
after pulse 2, coefficient of Iz: -0.1816
after pulse 2, coefficient of 2IxSy: -0.2500
after pulse 2, coefficient of 2IzSy: 0.7694
weight of coherence order |p|=0: 0.0642
weight of coherence order |p|=1: 0.9045
weight of coherence order |p|=2: 0.0312
S signal after t2, x part: 0.5920
S signal after t2, y part: -0.4301
S signal after t2, magnitude: 0.7318
shift difference: 200 Hz
ratio J / shift difference: 0.050
level shift, diagonalization: 0.12492 Hz
level shift, J^2/(4 difference): 0.12500 Hz
phase from estimate in t1: 0.0236 rad
largest weak-coupling error up to t1 (norm): 0.0544
same, difference 2000 Hz: 0.00552
pulse field: 25 kHz
90 degree pulse length: 10 microseconds
ideal-pulse error (norm): 0.00533
same, doubled field: 0.00266
in-phase part at pi J t1, S=1/2: 0.5878
in-phase part at pi J t1, S=1: 0.1273
all tests passed
```
